## From field to thermionic-field emission in a degenerate contact

A metal fills $x<0$ and an n-type semiconductor fills $x>0$. The problems below rest on four premises.

1. The semiconductor has permittivity $\varepsilon$, a uniform density $N$ of fully ionised donors, and one isotropic parabolic conduction band of mass $m$ with spin degeneracy two.
2. Depletion is abrupt. The layer $0<x<W$ holds the donor charge and no other, and the bulk beyond it is neutral. The potential energy of an electron is the electrostatic one, without an image term.
3. An electron crosses the contact elastically and keeps its wave vector parallel to the interface. The metal offers a state for each such electron, and both sides have Fermi distributions at one temperature $T$.
4. The transmission probability is the WKB exponential $D=e^{-S}$ below the top of the barrier, and $D=1$ above it.

Energies are measured from the conduction-band edge in the bulk. The Fermi level lies at $\mu>0$, which is what "degenerate" means here. The barrier height $\phi>0$ is the energy from the Fermi level up to the band edge at the interface, so at zero bias the top of the barrier is at

$$E_b=\phi+\mu .$$

The symbol $E$ denotes the *normal energy*: the total energy less the kinetic energy $E_\parallel$ of motion along the interface. The elementary charge is $q$, and $f(E)=1/[1+e^{(E-\mu)/k_BT}]$. Neutrality of the bulk fixes $\mu$ at each temperature through

$$N=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt z\,dz}{1+e^{\,z-\mu/k_BT}} . \tag{1}$$

### Problem 1. The barrier and its energy scale

Find the band edge $U(x)$ and the depletion width at zero bias. Show that the curvature of the barrier defines an energy that is independent of $\phi$.

**Solution.** Poisson's equation in the depleted layer reads $U''=q^2N/\varepsilon$. The neutral bulk requires $U(W)=U'(W)=0$, so

$$U(x)=\tfrac12 m\omega^2(W-x)^2,\qquad \omega^2=\frac{q^2N}{\varepsilon m}.$$

The condition $U(0)=E_b$ gives the width, and the frequency $\omega$ gives the energy scale:

$$W=\sqrt{\frac{2\varepsilon E_b}{q^2N}},\qquad E_{00}\equiv\frac{\hbar\omega}{2}=\frac{q\hbar}{2}\sqrt{\frac{N}{\varepsilon m}} . \tag{2}$$

A change of $\phi$ changes how much of the parabola is used, and leaves its curvature and $E_{00}$ as they are.

### Problem 2. The tunnelling exponent

Calculate $S(E)$ for $0<E<E_b$, together with its first two derivatives. Show that $S$ lies above each of its tangents.

**Solution.** Put $s=W-x$. The turning point is at $s_0=\sqrt{2E/m\omega^2}$, and

$$S=\frac2\hbar\int_{s_0}^{W}\sqrt{2m(U-E)}\,ds=\frac{2m\omega}{\hbar}\int_{s_0}^{W}\sqrt{s^2-s_0^2}\,ds=\frac{m\omega}{\hbar}\left[W\sqrt{W^2-s_0^2}-s_0^2\operatorname{arccosh}\frac{W}{s_0}\right].$$

With $m\omega W^2/\hbar=E_b/E_{00}$ and $s_0^2/W^2=E/E_b$ this becomes

$$S(E)=\frac1{E_{00}}\left[\sqrt{E_b(E_b-E)}-E\operatorname{arccosh}\sqrt{\frac{E_b}{E}}\right]. \tag{3}$$

On differentiation, the square root contributes $-\tfrac12\sqrt{E_b/(E_b-E)}$ to the bracket, and the derivative of the arccosh, multiplied by $-E$, contributes the opposite amount. What remains is the logarithmic slope of the transmission,

$$\beta(E)\equiv\frac{d\ln D}{dE}=-S'(E)=\frac1{E_{00}}\operatorname{arccosh}\sqrt{\frac{E_b}{E}} . \tag{4}$$

A second differentiation gives

$$S''(E)=\frac{1}{2E_{00}E}\sqrt{\frac{E_b}{E_b-E}}>0 . \tag{5}$$

Thus $\beta$ falls monotonically from infinity at $E\to0$ to zero at $E=E_b$. Above the top, $S=0$ and $\beta=0$. The slope $S'$ is therefore continuous and non-decreasing for all $E>0$: the function $S$ is convex and lies on or above each of its tangents.

### Problem 3. The zero-bias conductance

Express the conductance per unit area, $G=1/\rho_c=(dJ/dV)_{V=0}$, as a single integral over normal energy. Here $\rho_c$ is the contact resistivity.

**Solution.** Let $V>0$ make the metal positive, so that its Fermi level lies at $\mu-qV$. Count $J$ as positive when electrons flow from the semiconductor into the metal. The flux is a sum over states of velocity times transmission times the difference of occupations. For the normal motion $v_x\,dk_x/2\pi=dE/2\pi\hbar$, and for the parallel motion $d^2k_\parallel/(2\pi)^2=m\,dE_\parallel/2\pi\hbar^2$. With the factor two for spin,

$$J=\frac{qm}{2\pi^2\hbar^3}\int_0^\infty dE\,D(E)\int_0^\infty dE_\parallel\,\bigl[f(E+E_\parallel)-f(E+E_\parallel+qV)\bigr].$$

The bracket vanishes at $V=0$, so the bias dependence of $D$ does not enter at first order in $V$. To that order the bracket is $-qVf'(E+E_\parallel)$, and its integral over $E_\parallel$ is $qVf(E)$. Hence

$$G=K\int_0^\infty D(E)\,f(E)\,dE,\qquad K=\frac{q^2m}{2\pi^2\hbar^3}. \tag{6}$$

The integrand is the product of a rising transmission and a falling occupation. Because $D\le1$, the conductance is finite at every temperature.

### Problem 4. The saddle in the Boltzmann tail

Replace $f$ by its tail $e^{-(E-\mu)/k_BT}$ and evaluate (6) by the saddle-point method. Find the temperature $T_c$ at which the saddle lies at the Fermi level.

**Solution.** The integrand becomes $e^{-\Phi}$, with

$$\Phi(E)=S(E)+\frac{E-\mu}{k_BT}.$$

The saddle $E_m$ is the point where $\Phi'=0$, that is, where $\beta(E_m)=1/k_BT$. By Problem 2 there is one such point, and it is a minimum of $\Phi$. With $\theta=E_{00}/k_BT$, equation (4) gives

$$E_m=\frac{E_b}{\cosh^2\theta}. \tag{7}$$

At this energy $\sqrt{E_b(E_b-E_m)}=E_b\tanh\theta$, and the arccosh term in (3) cancels $E_m/k_BT$. The value of $\Phi$ and the width $\sigma$ of the peak follow:

$$\Phi(E_m)=\frac{E_b}{E_{00}}\tanh\theta-\frac{\mu}{k_BT},\qquad \sigma^2=\frac1{S''(E_m)}=\frac{2E_{00}E_b\tanh\theta}{\cosh^2\theta}.$$

The Gaussian integral then yields the thermionic-field conductance,

$$G_{\rm TFE}=K\sqrt{2\pi}\,\sigma\,\exp\left(\frac{\mu}{k_BT}-\frac{E_b}{E_{00}}\tanh\theta\right). \tag{8}$$

Two premises were used. The peak must lie in the tail, with $E_m-\mu$ large compared with both $k_BT$ and $\sigma$. It must also lie below the top of the barrier, with $E_b-E_m\gg\sigma$.

According to (7), cooling moves the saddle down from $E_b$ towards the band edge. It reaches the Fermi level when $\cosh^2\theta=E_b/\mu=1+\phi/\mu$, so that

$$\boxed{\,k_BT_c=\frac{E_{00}}{\operatorname{arccosh}\sqrt{1+\phi/\mu}}=\frac{E_{00}}{\operatorname{arcsinh}\sqrt{\phi/\mu}}\,} \tag{9}$$

For $T<T_c$ the saddle lies below $\mu$. There the Boltzmann factor exceeds one and cannot represent an occupation, so the first premise of (8) fails.

Equation (9) contains the ratio $\phi/\mu$ as well as $E_{00}$. Its limits are

$$k_BT_c\simeq E_{00}\sqrt{\frac{\mu}{\phi}}\quad(\phi\ll\mu),\qquad k_BT_c\simeq\frac{2E_{00}}{\ln(4\phi/\mu)}\quad(\phi\gg\mu),$$

and $k_BT_c=E_{00}$ at $\phi/\mu=\sinh^2 1=$ 1.38. Since $\mu$ depends on temperature through (1), each comparison of $T$ with $T_c$ is to be made with the $\mu$ that belongs to that $T$.

### Problem 5. The same boundary from the cold side

Keep the full Fermi function, but replace $S$ by its tangent at the Fermi level and extend the integral (6) to $E\to-\infty$. Find the conductance, the temperatures for which it exists, and the sign of its error.

**Solution.** Comparison of (4) with (9) shows that

$$\beta(\mu)=\frac1{k_BT_c}.$$

Thus $k_BT_c$ is the energy over which the tangent form of the transmission grows by a factor $e$. The tangent is

$$S(E)\simeq S_F-\frac{E-\mu}{k_BT_c},\qquad S_F=S(\mu)=\frac{\sqrt{\phi E_b}}{E_{00}}-\frac{\mu}{k_BT_c}. \tag{10}$$

Introduce $t=T/T_c$ and $z=(E-\mu)/k_BT$. Then (6) becomes

$$G_{\rm FE}=Ke^{-S_F}k_BT\int_{-\infty}^{\infty}\frac{e^{tz}}{1+e^z}\,dz .$$

The integrand decays as $e^{tz}$ below the Fermi level and as $e^{-(1-t)z}$ above it, so the integral converges for $0<t<1$. The substitution $y=e^z$ turns it into Euler's integral $\int_0^\infty y^{t-1}dy/(1+y)=\pi/\sin\pi t$. The field-emission conductance is therefore

$$G_{\rm FE}=K\,k_BT_c\,e^{-S_F}\,\frac{\pi t}{\sin\pi t},\qquad 0<t<1 . \tag{11}$$

At fixed $\mu$ and $\phi$ the temperature dependence is the last factor, which starts as $1+\pi^2t^2/6$ and diverges at $T=T_c$. At that temperature the tangent transmission grows as fast as the Boltzmann tail decays. This is the saddle condition of Problem 4 applied at $E=\mu$, so the two treatments lose their footing at the same $T_c$. Their exponents also meet there: at $T_c$ one has $\tanh\theta=\sqrt{\phi/E_b}$, and hence $\Phi(E_m)=S_F$.

Since $S$ lies above its tangent, (10) overestimates $D$. The added range $E<0$ also contributes a positive amount. It follows that $G<G_{\rm FE}$, so $1/G_{\rm FE}$ is a lower bound on the contact resistivity of the model. The divergence belongs to the tangent approximation, because (6) itself is finite.

### Problem 6. How far below $T_c$?

(a) Call the transport *field emission* when the full integrand $Df$ of (6) peaks below the Fermi level. Find the temperatures for which this holds.

(b) Find the first correction to (11) from the curvature of $S$, and state the conditions under which (11) applies.

**Solution.** (a) The logarithmic derivative of the integrand is

$$\frac{d\ln(Df)}{dE}=\beta(E)-\frac{1-f(E)}{k_BT}. \tag{12}$$

It decreases strictly with $E$, is positive near $E=0$ and is negative at $E_b$. The integrand thus has a single maximum $E_p$. At the Fermi level $f=1/2$, and (12) equals $1/k_BT_c-1/2k_BT$. The maximum lies below $\mu$ when this is negative, which means

$$T<\tfrac12T_c\quad\Longleftrightarrow\quad \phi<\mu\sinh^2\frac{E_{00}}{2k_BT}. \tag{13}$$

The factor one half arises because the slope of $\ln f$ at the Fermi level is half that of the Boltzmann tail. The tangent approximation agrees: at $t=1/2$ its integrand is $1/[2\cosh(z/2)]$, which is symmetric about the Fermi level. Three ranges result.

| Temperature | Peak $E_p$ of $Df$ | Boltzmann saddle $E_m$ | Regime |
|---|---|---|---|
| $T<T_c/2$ | below $\mu$ | below $\mu$ | field emission |
| $T_c/2<T<T_c$ | above $\mu$ | below $\mu$ | crossover |
| $T>T_c$ | above $\mu$ | above $\mu$ | thermionic-field emission |

(b) The next term of $S$ beyond (10) is $\tfrac12S''(\mu)(k_BT)^2z^2$. Kept to first order, it multiplies $G_{\rm FE}$ by $1-\delta$, where $\delta$ is its average with the weight $e^{tz}/(1+e^z)$. Each derivative of Euler's integral with respect to $t$ brings down one factor $z$, so

$$\langle z^2\rangle=\frac{\sin\pi t}{\pi}\,\frac{d^2}{dt^2}\frac{\pi}{\sin\pi t}=\pi^2\,\frac{1+\cos^2\pi t}{\sin^2\pi t}.$$

With (5) this gives

$$\delta=\frac b2\left(\frac{\pi t}{\sin\pi t}\right)^2(1+\cos^2\pi t),\qquad b=\frac{(k_BT_c)^2}{2E_{00}\,\mu}\sqrt{\frac{E_b}{\phi}} . \tag{14}$$

The correction equals $b$ at $t\to0$ and $\pi^2b/8$ at $t=1/2$, and it grows as $b/(1-t)^2$ when $t\to1$.

The added range $E<0$ contributes less than $Kk_BT_c\,e^{-S_F}e^{-\mu/k_BT_c}$, as is seen by setting $f=1$ there. Its share of $G_{\rm FE}$ is therefore below $e^{-\mu/k_BT_c}$. The conditions for (11) are

$$e^{-\mu/k_BT_c}\ll1,\qquad b\ll1,\qquad \left(1-\frac{T}{T_c}\right)^2\gg b .$$

The last of these and the inequality (13) give a quantitative meaning to the requirement that field emission takes place well below $T_c$.

### Problem 7. Ti on n-GaN

Model a Ti contact on wurtzite GaN with $N=$ 5 × 10¹⁹ cm$^{-3}$ at $T=$ 300 K, with the contact normal along the $c$ axis. Use the compiled static dielectric constant along $c$, $\varepsilon/\varepsilon_0=$ 10.4 (Ioffe Institute). Take an assumed mass $m=$ 0.2 $m_e$ and an assumed barrier $\phi=$ 0.6 eV. The metal enters through $\phi$, and all results are those of the model with these assumed parameters.

(a) Find $T_c$ and identify the regime.

(b) Calculate $\rho_c$ from (11) and from the full integral (6).

(c) Repeat the calculation for assumed barriers of 0.4 eV and 0.8 eV.

(d) Find the temperatures, and the donor densities, at which the contact changes regime.

**Solution.** (a) Equation (1) gives $\mu=$ 245 meV, which is 9.48 times $k_BT$. The top of the barrier is at $E_b=$ 0.845 eV. From (2), $W=$ 4.41 nm and $E_{00}=$ 91.0 meV. The ratio $\phi/\mu$ is 2.45, and the arccosh in (9) is 1.23. Therefore $k_BT_c=$ 74.0 meV, or

**$T_c=$ 859 K, with $T/T_c=$ 0.349.**

The condition (13) is met, and the contact conducts by field emission. The zero of (12) places the peak of the integrand 15 meV below the Fermi level. The Boltzmann saddle (7) lies at $E_m=$ 2.9 meV, below $\mu$, so (8) does not apply.

(b) Equation (10) gives $S_F=$ 4.51, a transmission of 0.0110 at the Fermi level. The thermal factor $\pi t/\sin\pi t$ is 1.23. Equation (11) then gives $1/G_{\rm FE}=$ 3.08 × 10⁻⁷ Ω cm².

Numerical integration of (6), with the full exponent (3), gives $\rho_c=$ 3.50 × 10⁻⁷ Ω cm², above the lower bound as Problem 5 requires. Normal energies below the Fermi level carry 64 % of this conductance.

The full conductance is 12 % below $G_{\rm FE}$. For comparison, (14) gives $b=$ 0.15 and a first-order correction $\delta=$ 13 %. The added range $E<0$ accounts for less than 3.6 % of $G_{\rm FE}$.

(c) The quantities $\mu$ and $E_{00}$ do not depend on the barrier. Equations (9), (11) and (6) give the following values.

| $\phi$ (eV) | $T_c$ (K) | $T/T_c$ | $1/G_{\rm FE}$ (Ω cm²) | $\rho_c$ from (6) (Ω cm²) |
|---|---|---|---|---|
| 0.4 | 992 | 0.302 | 4.67 × 10⁻⁸ | 5.52 × 10⁻⁸ |
| 0.6 | 859 | 0.349 | 3.08 × 10⁻⁷ | 3.50 × 10⁻⁷ |
| 0.8 | 780 | 0.384 | 2.14 × 10⁻⁶ | 2.38 × 10⁻⁶ |

Across the table the resistivity rises by a factor of 43, while $T_c$ falls by a factor of 1.27. The barrier enters $\rho_c$ through an exponential and $T_c$ through an inverse hyperbolic function. By (13), the contact remains in field emission at this temperature and doping for every barrier below 1.95 eV.

(d) Hold $\varepsilon$, $m$ and $\phi=$ 0.6 eV fixed, and solve (1) and (9) together. At the given doping, the peak of $Df$ crosses the Fermi level ($T=T_c/2$) at 428 K. The Boltzmann saddle crosses it ($T=T_c$) at 837 K. This is lower than the $T_c$ of part (a) because $\mu$ has fallen to 228 meV at that temperature.

At fixed temperature both $E_{00}$ and $\mu$ increase with $N$, so (9) makes $T_c$ an increasing function of the doping. At 300 K the condition $T=T_c$ is met at $N=$ 1.16 × 10¹⁹ cm$^{-3}$, and $T=T_c/2$ at $N=$ 3.05 × 10¹⁹ cm$^{-3}$. The crossover from thermionic-field to field emission lies between these two densities, and the model Ti contact at 5 × 10¹⁹ cm$^{-3}$ exceeds the upper one by a factor of 1.6.